# Optimal interconnect width at fixed pitch when resistivity depends on width: a numerical check

```python
"""
Result under test: parallel lines at fixed pitch p, width w, gap p - w, have
delay T = kappa*rho(w)*L^2 / (4*pi*w*(p-w)) in atomic units (4*pi*eps0 = 1).
Constant rho: the minimum is at w = p/2.  For rho = rho0*(1 + a/w) it is at
    w* = (p - 3a + sqrt((p+a)*(p+9a))) / 4,   p/2 < w* < 2p/3.
kappa: relative permittivity; L: line length; a: length set by wall scattering,
a = 3*lambda/8 for diffuse sidewalls when w >> lambda (bulk mean free path).
Only sidewall capacitance to two neighbours at fixed potential is included.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_ANG = const.physical_constants["Bohr radius"][0] * 1e10
HBAR_PER_EV_FS = const.hbar / const.e * 1e15


def optimum_formula(p, a):
    return (p - 3*a + np.sqrt((p + a)*(p + 9*a))) / 4


def numerical_optimum(resistivity, p):
    """Minimize resistivity(w)/(w*(p-w)) directly, without derivatives."""
    def log_delay(x):
        w = x*p
        return np.log(resistivity(w)) - np.log(x) - np.log(1 - x)
    found = minimize_scalar(log_delay, bounds=(0.05, 0.95), method="bounded",
                            options={"xatol": 1e-10})
    assert found.success
    return found.x*p


nodes, weights = np.polynomial.legendre.leggauss(120)
u_nodes, u_weights = (nodes + 1)/2, weights/2


def film_conductivity_ratio(w_over_mfp):
    """sigma/sigma0 between two fully diffuse walls."""
    integrand = (u_nodes - u_nodes**3)*(1 - np.exp(-w_over_mfp/u_nodes))
    return 1 - 1.5/w_over_mfp*np.sum(u_weights*integrand)


# Optimum for constant resistivity and for the a/w law, by direct search
assert abs(numerical_optimum(lambda w: 1.0, 1.0) - 0.5) < 1e-6
table = []
for alpha in (0.01, 0.1, 0.3, 1.0, 10.0, 1000.0):
    w_num = numerical_optimum(lambda w: 1 + alpha/w, 1.0)
    assert abs(w_num - optimum_formula(1.0, alpha)) < 1e-6
    assert 0.5 < w_num < 2/3
    if alpha <= 1:
        inverse = w_num*(2*w_num - 1)/(2 - 3*w_num)
        assert abs(inverse/alpha - 1) < 1e-4
    table.append((alpha, w_num))
assert all(x[1] < y[1] for x, y in zip(table, table[1:]))
assert abs(table[-1][1] - 2/3) < 1e-3

# Small-a behaviour of the optimum and of the excess delay at w = p/2
mp.mp.dps = 40
small = mp.mpf("1e-4")


def log_delay_mp(w):
    return mp.log(1 + small/w) - mp.log(w) - mp.log(1 - w)


w_small = mp.findroot(lambda w: mp.diff(log_delay_mp, w),
                      (mp.mpf("0.5"), mp.mpf("0.501")), tol=1e-30)
second_coefficient = (w_small - mp.mpf(1)/2 - small/2)/small**2
assert abs(second_coefficient + 2) < 2e-3      # next order is about 1e-3
excess_small = mp.exp(log_delay_mp(mp.mpf(1)/2) - log_delay_mp(w_small)) - 1
assert abs(excess_small/small**2 - 1) < 2e-3   # next order is below 1e-3

# Capacitance per area 1/(4*pi*s): Coulomb potential of two charged sheets
sheet_drop = quad(lambda r: 2*np.pi*(1 - r/np.sqrt(r*r + 1)), 0, np.inf)[0]
assert abs(1/(2*sheet_drop) - 1/(4*np.pi)) < 1e-6

# Delay of a distributed line: time integral of 1 - V_end for a unit step
sections = 400
r_sec, c_sec = 1/sections, 1/sections          # total R = C = 1
conductance = (2*np.eye(sections) - np.eye(sections, k=1)
               - np.eye(sections, k=-1))/r_sec
conductance[-1, -1] = 1/r_sec                  # open far end
ladder_delay = np.linalg.solve(conductance, c_sec*np.ones(sections))[-1]
assert abs(ladder_delay - 0.5) < 1.5/sections  # discretization error 1/(2N)

# Worked example: round model parameters
fermi_ev, rate_ev, pitch_ang, length_ang, kappa = 10.0, 0.1, 400.0, 1e5, 3.0
fermi, rate = fermi_ev/HARTREE_EV, rate_ev/HARTREE_EV
pitch, length = pitch_ang/BOHR_ANG, length_ang/BOHR_ANG
k_fermi = np.sqrt(2*fermi)
density = k_fermi**3/(3*np.pi**2)
rho0 = rate/density
mfp = k_fermi/rate
a_len = 3*mfp/8

# Bulk conductivity from the Fermi-surface integral of v_x^2 * tau / |v|
surface = quad(lambda u: 2*np.pi*k_fermi**2*(k_fermi*u)**2/(rate*k_fermi),
               -1, 1)[0]
assert abs(surface/(4*np.pi**3)*rho0 - 1) < 1e-10

w_opt = optimum_formula(pitch, a_len)
w_half = pitch/2

# Wall scattering: random free flights, cut off at a bulk or wall collision
rng = np.random.default_rng(7)
samples = 2_000_000
width = w_opt/mfp                              # in mean free paths
cos_wall = rng.uniform(-1, 1, samples)
azimuth = rng.uniform(0, 2*np.pi, samples)
position = rng.uniform(0, width, samples)
to_wall = np.where(cos_wall > 0, width - position, position)/np.abs(cos_wall)
flight = np.minimum(rng.exponential(1.0, samples), to_wall)
contribution = 3*(1 - cos_wall**2)*np.cos(azimuth)**2*flight
mc_ratio = contribution.mean()
mc_error = contribution.std()/np.sqrt(samples)
film_ratio = film_conductivity_ratio(width)
assert abs(mc_ratio - film_ratio) < 5*mc_error
assert abs(50*(1 - film_conductivity_ratio(50.0)) - 3/8) < 1e-8

# The full diffuse-wall model must give the shift a/2 when p >> lambda
wide = numerical_optimum(lambda w: 1/film_conductivity_ratio(w), 100.0)
assert abs((wide - 50)/(3/16) - 1) < 0.02      # corrections of order a/p


def delay(w):
    resistance = rho0*(1 + a_len/w)*length/w   # times height
    capacitance = 2*kappa*length/(4*np.pi*(pitch - w))   # over height
    return resistance*capacitance/2


delay_search = minimize_scalar(delay, bounds=(0.1*pitch, 0.9*pitch),
                               method="bounded", options={"xatol": 1e-6})
assert abs(delay_search.x/w_opt - 1) < 1e-6
excess = delay(w_half)/delay(w_opt) - 1
assert excess > 0
w_full = numerical_optimum(lambda w: 1/film_conductivity_ratio(w/mfp), pitch)
assert w_full > w_opt                          # a/w law understates this shift

t_half, t_opt = delay(w_half)/HARTREE_EV, delay(w_opt)/HARTREE_EV
print(f"Fermi energy (input): {fermi_ev:.1f} eV")
print(f"bulk scattering rate (input): {rate_ev:.2f} eV")
print(f"pitch p (input): {pitch_ang:.1f} angstrom")
print(f"line length L (input): {length_ang:.0f} angstrom")
print(f"relative permittivity (input): {kappa:.1f}")
print(f"Fermi wave number: {k_fermi/BOHR_ANG:.4f} 1/angstrom")
print(f"electron density: {density/BOHR_ANG**3:.5f} 1/angstrom^3")
print(f"bulk resistivity rho0: {rho0/HARTREE_EV:.6f} hbar/eV")
print(f"bulk mean free path: {mfp*BOHR_ANG:.2f} angstrom")
print(f"length a = 3*lambda/8: {a_len*BOHR_ANG:.2f} angstrom")
print(f"ratio a/p: {a_len/pitch:.4f}")
print(f"optimum for constant resistivity: {w_half*BOHR_ANG:.2f} angstrom")
print(f"optimum w* with a/w: {w_opt*BOHR_ANG:.2f} angstrom")
print(f"gap p - w*: {(pitch - w_opt)*BOHR_ANG:.2f} angstrom")
print(f"w*/p: {w_opt/pitch:.4f}")
print(f"shift w* - p/2: {(w_opt - w_half)*BOHR_ANG:.2f} angstrom")
print(f"first-order shift a/2: {a_len/2*BOHR_ANG:.2f} angstrom")
second = a_len/2 - 2*a_len**2/pitch
print(f"second-order shift: {second*BOHR_ANG:.2f} angstrom")
print(f"delay at p/2, a/w law: {t_half:.2f} hbar/eV")
print(f"delay at w*, a/w law: {t_opt:.2f} hbar/eV")
print(f"delay at w*, converted: {t_opt*HBAR_PER_EV_FS:.1f} fs")
print(f"excess delay at p/2: {100*excess:.3f} percent")
print(f"leading estimate (a/p)^2: {100*(a_len/pitch)**2:.3f} percent")
print(f"w*/lambda: {width:.3f}")
print(f"rho/rho0 at w*, a/w law: {1 + a_len/w_opt:.4f}")
print(f"rho/rho0 at w*, full diffuse walls: {1/film_ratio:.4f}")
print(f"sigma/sigma0 at w*, full integral: {film_ratio:.4f}")
print(f"sigma/sigma0 at w*, sampled: {mc_ratio:.4f} +- {mc_error:.4f}")
print(f"optimum, full diffuse walls: {w_full*BOHR_ANG:.2f} angstrom")
print(f"shift, full walls: {(w_full - w_half)*BOHR_ANG:.2f} angstrom")
for alpha, w_num in table:
    print(f"a/p = {alpha:g}: searched w*/p = {w_num:.4f}")
print("finished without a failed check")
```

Output:

```
Fermi energy (input): 10.0 eV
bulk scattering rate (input): 0.10 eV
pitch p (input): 400.0 angstrom
line length L (input): 100000 angstrom
relative permittivity (input): 3.0
Fermi wave number: 1.6201 1/angstrom
electron density: 0.14361 1/angstrom^3
bulk resistivity rho0: 0.006346 hbar/eV
bulk mean free path: 123.45 angstrom
length a = 3*lambda/8: 46.29 angstrom
ratio a/p: 0.1157
optimum for constant resistivity: 200.00 angstrom
optimum w* with a/w: 216.21 angstrom
gap p - w*: 183.79 angstrom
w*/p: 0.5405
shift w* - p/2: 16.21 angstrom
first-order shift a/2: 23.15 angstrom
second-order shift: 12.43 angstrom
delay at p/2, a/w law: 466.42 hbar/eV
delay at w*, a/w law: 462.89 hbar/eV
delay at w*, converted: 304.7 fs
excess delay at p/2: 0.763 percent
leading estimate (a/p)^2: 1.339 percent
w*/lambda: 1.751
rho/rho0 at w*, a/w law: 1.2141
rho/rho0 at w*, full diffuse walls: 1.2552
sigma/sigma0 at w*, full integral: 0.7967
sigma/sigma0 at w*, sampled: 0.7980 +- 0.0009
optimum, full diffuse walls: 219.66 angstrom
shift, full walls: 19.66 angstrom
a/p = 0.01: searched w*/p = 0.5048
a/p = 0.1: searched w*/p = 0.5364
a/p = 0.3: searched w*/p = 0.5733
a/p = 1: searched w*/p = 0.6180
a/p = 10: searched w*/p = 0.6596
a/p = 1000: searched w*/p = 0.6666
finished without a failed check
```
